**Zero modes at a Dirac mass wall and the surface cone of an inverted telluride**

A mass \(m(z)\) that runs from negative to positive binds one zero mode per spin, and in-plane motion turns the pair into a helical cone. At a hard wall the energy is \(E=-d(M+B_2k^2)+D_2k^2\pm KA_2k\), where \(M<0\) is the inverted mass, \(k\) the in-plane wavevector, \(A_2\) the in-plane linear coefficient, \(B_1,B_2\) and \(D_1,D_2\) the quadratic coefficients of the mass and of the band asymmetry, \(d=D_1/B_1\) and \(K=\sqrt{1-d^2}\). The program asserts the zero-mode profile and the further levels of a graded wall, the survival of the zero mode in a deformed wall, and its absence when the mass keeps its sign. For slabs it asserts the surface energies, density profiles, spin directions and the number of states in the gap on either side of the predicted branch ends. It also asserts the approach to the hard-wall limit, the decay of the film splitting and the tunnelling formula of the linear model. For an illustrative set of rounded parameters, not those of a particular telluride, the output gives a Dirac point at 0.030 eV, a velocity of \(4.5\times10^5\) m/s and an amplitude decay length of 1.47 nm. The film splitting oscillates with thickness under a decaying envelope: it is 135 meV at 3 nm, vanishes near 4.3 nm and at each multiple of that thickness, and is 17 meV at 6 nm and 1.0 meV at 10 nm. With a rough native hole density of \(5\times10^{19}\) cm⁻³, the Fermi level lies about 0.33 eV below the Dirac point.

## Verification by program

```python
"""Jackiw-Rebbi state at a sign-changing Dirac mass and the surface state
of a band-inverted layered telluride.

Model (energies eV, lengths nm, k = in-plane wavevector):
  H = D1 kz^2 + D2 k^2 + (M + B1 kz^2 + B2 k^2) tz + A1 kz ty
      + A2 tx (kx sy - ky sx)
t = orbital (parity) Pauli matrices, s = spin; M < 0 means inverted bands.
Results under test:
  * for D1 = 0 and k = 0, a wall m(z) from negative to positive binds
    one zero mode per spin,
    with tx = -1 and, for B1 = 0, profile exp(-integral m dz / A1);
  * for B1 = D1 = 0 and k = 0, m0 tanh(z/w) also binds
    E_n^2 = 2 n m0 A1/w - (n A1/w)^2 with 0 < n < m0 w/A1;
  * at a hard wall, with d = D1/B1, K = sqrt(1-d^2), Mk = M + B2 k^2,
    E = -d Mk + D2 k^2 +- K A2 k, as long as K Mk +- d A2 k < 0.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.special import expit

M, A1, A2, B1, B2, D1, D2 = -0.15, 0.20, 0.30, 0.15, 0.50, 0.03, 0.15
m0, w = abs(M), 5.0
d = D1 / B1
K = np.sqrt(1 - d**2)
s0 = np.eye(2)
px = np.array([[0., 1.], [1., 0.]])
py = np.array([[0, -1j], [1j, 0]])
pz = np.diag([1., -1.])
ipy = np.array([[0., 1.], [-1., 0.]])      # i times the y Pauli matrix


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


# ---------- symmetries of the bulk model ----------
def bulk_matrix(kx, ky, kz):
    k2 = kx**2 + ky**2
    return ((D1*kz**2 + D2*k2)*np.eye(4)
            + (M + B1*kz**2 + B2*k2)*np.kron(pz, s0)
            + A1*kz*np.kron(py, s0) + A2*np.kron(px, kx*py - ky*px))


h_plus, h_minus = bulk_matrix(.3, -.2, .4), bulk_matrix(-.3, .2, -.4)
inversion, spin_flip = np.kron(pz, s0), np.kron(s0, py)
assert np.allclose(inversion @ h_plus @ inversion, h_minus)
assert np.allclose(spin_flip @ h_plus.conj() @ spin_flip, h_minus)


# ---------- smooth walls on a periodic Fourier grid ----------
def fourier_grid(n, length):
    z = -length/2 + length*np.arange(n)/n
    diff = np.arange(n)[:, None] - np.arange(n)[None, :]
    safe = np.where(diff == 0, 1, diff)
    deriv = np.pi/length * (-1.0)**np.abs(diff) / np.sin(np.pi*safe/n)
    deriv[diff == 0] = 0.0
    return z, deriv


def normal_hamiltonian(mass, deriv, b):
    return (np.kron(pz, np.diag(mass) - b*deriv @ deriv)
            + np.kron(ipy, -A1*deriv))


def wall_pair(z, length):
    """Mass rises through zero at -length/4 and falls at +length/4."""
    return m0*(np.tanh((z + length/4)/w) - np.tanh((z - length/4)/w) - 1)


n_grid, period = 401, 160.0
z, deriv = fourier_grid(n_grid, period)
mass = wall_pair(z, period)
ev, vec = np.linalg.eigh(normal_hamiltonian(mass, deriv, 0.0))
positive = ev[n_grid:]
n_max = int(np.ceil(m0*w/A1)) - 1
levels = [np.sqrt(2*n*m0*A1/w - (n*A1/w)**2) for n in range(1, n_max + 1)]
assert abs(positive[0]) < 1e-6
for n, level in enumerate(levels, start=1):
    assert np.allclose(positive[2*n - 1:2*n + 1], level, atol=1e-5)
assert positive[2*n_max + 1] > m0 - 1e-6      # no further bound level

null = vec[:, n_grid - 1:n_grid + 1]
orbital_x, mix = np.linalg.eigh(null.T @ np.kron(px, np.eye(n_grid)) @ null)
assert np.allclose(orbital_x, [-1, 1], atol=1e-6)
mode = null @ mix[:, 0]
density = mode[:n_grid]**2 + mode[n_grid:]**2
expected = np.cosh((z + period/4)/w)**(-2*m0*w/A1)
expected /= expected.sum()
assert np.max(np.abs(density - expected)) < 1e-5*expected.max()

# deformed wall, without and with the quadratic term
bump = 0.1*np.exp(-((z + period/4 - 2)/2.5)**2)
for b in (0.0, B1):
    e = np.linalg.eigvalsh(normal_hamiltonian(mass + bump, deriv, b))
    assert np.sum(np.abs(e) < 1e-6) == 2      # one per wall
# control: a dip that does not change the sign
dip = m0 - 0.1*np.exp(-(z/4)**2)
for b in (0.0, B1):
    e = np.linalg.eigvalsh(normal_hamiltonian(dip, deriv, b))
    assert np.min(np.abs(e)) >= dip.min() - 1e-9
e_quad = np.linalg.eigvalsh(normal_hamiltonian(mass, deriv, B1))[n_grid:]

# ---------- cone and spin at the smooth wall, four components ----------
n4 = 201
z4, deriv4 = fourier_grid(n4, period)
kx, ky = 0.2, 0.1
k_len = np.hypot(kx, ky)
h4 = (np.kron(np.kron(pz, s0), np.diag(wall_pair(z4, period)))
      + np.kron(np.kron(ipy, s0), -A1*deriv4)
      + A2*np.kron(np.kron(px, kx*py - ky*px), np.eye(n4)))
ev4, vec4 = np.linalg.eigh(h4)
up = ev4[2*n4:]
assert np.allclose(up[:2], A2*k_len, atol=1e-6)
assert np.allclose(up[2:6], np.hypot(levels[0], A2*k_len), atol=1e-5)
pair = vec4[:, 2*n4:2*n4 + 2]
left = np.tile((z4 < 0).astype(float), 4)
weight, mix = np.linalg.eigh(pair.conj().T @ (left[:, None]*pair))
state = (pair @ mix[:, 1]).reshape(2, 2, n4)
assert weight[1] > 0.9999
spin = [np.einsum('asz,st,atz->', state.conj(), p, state).real
        for p in (px, py)]
assert np.allclose(spin, [ky/k_len, -kx/k_len], atol=1e-4)


# ---------- hard-wall slab in a sine basis ----------
def sine_operators(n, length):
    idx = np.arange(1, n + 1)
    a, b = idx[:, None], idx[None, :]
    odd = (a + b) % 2 == 1
    first = np.where(odd, 4.0*a*b/(length*np.where(odd, a*a - b*b, 1)), 0.0)
    return first, np.diag((idx*np.pi/length)**2)


def slab(k, n, length):
    """In-plane wavevector k along y; real symmetric matrix."""
    first, kz2 = sine_operators(n, length)
    one = np.eye(n)
    return (np.kron(np.eye(4), D1*kz2 + D2*k*k*one)
            + np.kron(np.kron(pz, s0), (M + B2*k*k)*one + B1*kz2)
            + np.kron(np.kron(ipy, s0), -A1*first)
            - A2*k*np.kron(np.kron(px, px), one))


def surface_energy(k, branch):
    return -d*(M + B2*k*k) + D2*k*k + branch*K*A2*k


def decay_roots(k, branch):
    return np.roots([K*B1, -A1, -(K*(M + B2*k*k) + branch*d*A2*k)])


def profile(depth_axis, k, branch):
    """Normalized density; depth_axis <= 0 inside the telluride."""
    l1, l2 = decay_roots(k, branch).astype(complex)
    rho = np.abs(np.exp(l1*depth_axis) - np.exp(l2*depth_axis))**2
    return rho/trapezoid(rho, depth_axis)


def bulk_edges(k):
    kz = np.linspace(0, 3, 3001)
    root = np.sqrt((M + B1*kz**2 + B2*k*k)**2 + (A1*kz)**2 + (A2*k)**2)
    centre = D1*kz**2 + D2*k*k
    return (centre - root).max(), (centre + root).min()


n_sine, thick = 200, 40.0
e0 = np.linalg.eigvalsh(slab(0.0, n_sine, thick))
assert np.sum(np.abs(e0 - surface_energy(0, 1)) < 1e-4) == 4
e_k, v_k = np.linalg.eigh(slab(0.2, n_sine, thick))
zs = np.linspace(0, thick, 2001)
sines = np.sqrt(2/thick)*np.sin(np.outer(zs, np.arange(1, n_sine+1))
                                * np.pi/thick)
for branch in (1, -1):
    near = np.abs(e_k - surface_energy(0.2, branch)) < 1e-4
    assert near.sum() == 2                    # one per surface
    fields = np.einsum('zn,asnj->aszj', sines,
                       v_k[:, near].reshape(2, 2, n_sine, 2))
    top = fields[:, :, zs > thick/2, :]
    _, mix = np.linalg.eigh(np.einsum('aszi,aszj->ij', top, top))
    surf = fields @ mix[:, 1]
    rho = np.sum(surf**2, axis=(0, 1))
    rho /= trapezoid(rho, zs)
    predicted = profile(zs - thick, 0.2, branch)
    assert trapezoid(np.sqrt(rho*predicted), zs) > 1 - 1e-4
    spin_x = np.einsum('asz,st,atz->', surf, px, surf)/np.sum(surf**2)
    assert abs(spin_x - branch) < 1e-3

# ends of the two branches, checked by counting states in the bulk gap
k_end = {br: max(np.roots([K*B2, br*d*A2, K*M]).real) for br in (1, -1)}
for k_test in (0.40, 0.55, 0.70):
    lo, hi = bulk_edges(k_test)
    e = np.linalg.eigvalsh(slab(k_test, n_sine, thick))
    found = np.sum((e > lo + 1e-5) & (e < hi - 1e-5))
    assert found == 2*sum(k_test < k_end[br] for br in (1, -1))

# ---------- hard wall as the limit of a large outer mass ----------
zl = np.linspace(0, -25, 5001)
r1, r2 = np.roots([B1, -A1, -M]).astype(complex)
hard = (np.exp(r1*zl) - np.exp(r2*zl)).imag
overlaps = []
for outer in (0.15, 4.0, 400.0):
    lam_out = (A1 - np.sqrt(A1**2 + 4*B1*outer))/(2*B1)
    sol = solve_ivp(lambda x, y: [y[1], (A1*y[1] + M*y[0])/B1], (0, -25),
                    [1.0, lam_out], t_eval=zl, rtol=1e-9, atol=1e-11)
    f = sol.y[0]
    norm = -trapezoid(f*f, zl) + 1/(2*abs(lam_out))
    overlaps.append(trapezoid(f*hard, zl)**2
                    / (norm*-trapezoid(hard*hard, zl)))
assert overlaps[0] < overlaps[1] < overlaps[2] and overlaps[2] > 0.998


# ---------- hybridization of the two surfaces of a film ----------
def film_splitting(length, n=120):
    first, kz2 = sine_operators(n, length)
    h = (np.kron(s0, D1*kz2) + np.kron(pz, M*np.eye(n) + B1*kz2)
         + np.kron(ipy, -A1*first))
    e = np.linalg.eigvalsh(h)
    return e[n] - e[n - 1]


root0 = decay_roots(0.0, 1)[0]
alpha, beta = root0.real, abs(root0.imag)
assert beta > 0
ratio = film_splitting(6 + np.pi/beta)/film_splitting(6)
ratio_law = np.exp(-np.pi*alpha/beta)
assert abs(ratio/ratio_law - 1) < 0.1         # next order in exp(-alpha L)


# ---------- interband tunnelling in a field along z ----------
def tunnelling(b, k_max, force):
    def rhs(k, y):
        mk, c = M + b*k*k, A1*k
        return [(-1j*mk*y[0] - c*y[1])/force, (c*y[0] + 1j*mk*y[1])/force]

    def eigenstates(k):
        return np.linalg.eigh((M + b*k*k)*pz + A1*k*py)[1]
    start = eigenstates(-k_max)[:, 0].astype(complex)
    out = solve_ivp(rhs, (-k_max, k_max), start, method='DOP853',
                    rtol=1e-9, atol=1e-11).y[:, -1]
    return abs(np.vdot(eigenstates(k_max)[:, 1], out))**2


field = 0.5                                   # MV/cm
force = field*1e8*1e-9                        # eV/nm
p_linear = tunnelling(0.0, 15.0, force)
p_formula = np.exp(-np.pi*M**2/(A1*force))
assert abs(p_linear/p_formula - 1) < 0.02
p_full = tunnelling(B1, 8.0, force)

# ---------- bulk carriers ----------
kp = np.linspace(0, 2, 401)
kn = np.linspace(0, 3, 401)
KP, KN = np.meshgrid(kp, kn, indexing='ij')
root = np.sqrt((M + B1*KN**2 + B2*KP**2)**2 + (A1*KN)**2 + (A2*KP)**2)
e_c, e_v = D1*KN**2 + D2*KP**2 + root, D1*KN**2 + D2*KP**2 - root


def bulk_density(energy_above_mu, kt):
    occ = expit(-energy_above_mu/kt)
    return trapezoid(trapezoid(occ*KP, kn, axis=1), kp)/np.pi**2


k_b = const.k/const.e
kt_use = k_b*358.0
mu_i = brentq(lambda mu: bulk_density(e_c - mu, kt_use)
              - bulk_density(mu - e_v, kt_use), -0.3, 0.3)
n_i = bulk_density(e_c - mu_i, kt_use)
p_native = 5e19                               # cm^-3, rough
mu_p = brentq(lambda mu: bulk_density(mu - e_v, k_b*300)
              - p_native*1e-21, -0.7, 0.2)

e_dirac = surface_energy(0, 1)
k_f = brentq(lambda k: surface_energy(k, 1) - e_dirac - 0.05, 0, 0.4)
axis = np.linspace(-30, 0, 6001)
mean_depth = -trapezoid(axis*profile(axis, 0, 1), axis)
warp = 0.25                                   # eV nm^3, rough

show("M", M, "eV", ".2f")
show("A1", A1, "eV nm", ".2f")
show("A2", A2, "eV nm", ".2f")
show("B1", B1, "eV nm^2", ".2f")
show("B2", B2, "eV nm^2", ".2f")
show("D1", D1, "eV nm^2", ".2f")
show("D2", D2, "eV nm^2", ".2f")
show("d = D1/B1", d, "", ".3f")
show("K = sqrt(1-d^2)", K)
show("bulk gap (indirect)", e_c.min() - e_v.max(), "eV", ".3f")
show("valence band top", e_v.max(), "eV", ".3f")
show("linear-model decay length A1/|M|", A1/m0, "nm", ".2f")
show("graded wall width w", w, "nm", ".1f")
show("m0 w/A1", m0*w/A1, "", ".2f")
for n, level in enumerate(levels, start=1):
    show(f"graded wall level n={n}, formula", level, "eV")
    show(f"graded wall level n={n}, diagonalized", positive[2*n-1], "eV")
show("level n=1 with quadratic term", e_quad[1], "eV")
show("Dirac point energy", e_dirac, "eV")
show("surface velocity", K*A2*1e-9*const.e/const.hbar, "m/s", ".3e")
show("hard-wall amplitude decay length", 1/alpha, "nm", ".2f")
show("hard-wall oscillation wavenumber", beta, "1/nm", ".3f")
show("mean depth of surface state", mean_depth, "nm", ".2f")
show("upper branch ends at k", k_end[1], "1/nm", ".3f")
show("lower branch ends at k", k_end[-1], "1/nm", ".3f")
show("hard-wall overlap, outer mass 0.15 eV", overlaps[0], "", ".3f")
show("hard-wall overlap, outer mass 4 eV", overlaps[1], "", ".3f")
show("hard-wall overlap, outer mass 400 eV", overlaps[2], "", ".4f")
for length in (3, 6, 10):
    show(f"splitting of {length} nm film", 1e3*film_splitting(length),
         "meV", ".3f")
show("splitting ratio, diagonalized", ratio)
show("splitting ratio, exponential law", ratio_law)
show("k at 0.05 eV above Dirac point", k_f, "1/nm", ".3f")
show("surface electrons there", k_f**2/(4*np.pi)*1e14, "cm^-2", ".2e")
show("warping coefficient (rough)", warp, "eV nm^3", ".2f")
show("largest warping energy there", 1e3*warp*k_f**3, "meV", ".2f")
show("field", field, "MV/cm", ".1f")
show("field times mean depth", 1e3*force*mean_depth, "meV", ".0f")
show("tunnelling per passage, linear formula", p_formula, "", ".2e")
show("tunnelling per passage, linear evolved", p_linear, "", ".2e")
show("tunnelling per passage, full model", p_full, "", ".1e")
show("thermal energy at 358 K", 1e3*kt_use, "meV", ".1f")
show("intrinsic bulk density at 358 K", n_i*1e21, "cm^-3", ".1e")
show("same times 10 nm, kz not quantized", n_i*10*1e14, "cm^-2", ".1e")
show("native hole density (rough)", p_native, "cm^-3", ".0e")
show("native holes in a 10 nm film", p_native*1e-6, "cm^-2", ".0e")
show("Fermi level at 300 K, native doping", mu_p, "eV", ".3f")
show("Fermi level minus Dirac point", mu_p - e_dirac, "eV", ".3f")
print("no test failed")
```

Running it gives:

```
M: -0.15 eV
A1: 0.20 eV nm
A2: 0.30 eV nm
B1: 0.15 eV nm^2
B2: 0.50 eV nm^2
D1: 0.03 eV nm^2
D2: 0.15 eV nm^2
d = D1/B1: 0.200
K = sqrt(1-d^2): 0.9798
bulk gap (indirect): 0.262 eV
valence band top: -0.113 eV
linear-model decay length A1/|M|: 1.33 nm
graded wall width w: 5.0 nm
m0 w/A1: 3.75
graded wall level n=1, formula: 0.1020 eV
graded wall level n=1, diagonalized: 0.1020 eV
graded wall level n=2, formula: 0.1327 eV
graded wall level n=2, diagonalized: 0.1327 eV
graded wall level n=3, formula: 0.1470 eV
graded wall level n=3, diagonalized: 0.1470 eV
level n=1 with quadratic term: 0.1013 eV
Dirac point energy: 0.0300 eV
surface velocity: 4.466e+05 m/s
hard-wall amplitude decay length: 1.47 nm
hard-wall oscillation wavenumber: 0.733 1/nm
mean depth of surface state: 1.42 nm
upper branch ends at k: 0.490 1/nm
lower branch ends at k: 0.612 1/nm
hard-wall overlap, outer mass 0.15 eV: 0.500
hard-wall overlap, outer mass 4 eV: 0.964
hard-wall overlap, outer mass 400 eV: 0.9996
splitting of 3 nm film: 135.440 meV
splitting of 6 nm film: 17.168 meV
splitting of 10 nm film: 1.026 meV
splitting ratio, diagonalized: 0.0540
splitting ratio, exponential law: 0.0541
k at 0.05 eV above Dirac point: 0.165 1/nm
surface electrons there: 2.18e+11 cm^-2
warping coefficient (rough): 0.25 eV nm^3
largest warping energy there: 1.13 meV
field: 0.5 MV/cm
field times mean depth: 71 meV
tunnelling per passage, linear formula: 8.51e-04
tunnelling per passage, linear evolved: 8.50e-04
tunnelling per passage, full model: 1.4e-03
thermal energy at 358 K: 30.9 meV
intrinsic bulk density at 358 K: 1.1e+17 cm^-3
same times 10 nm, kz not quantized: 1.1e+11 cm^-2
native hole density (rough): 5e+19 cm^-3
native holes in a 10 nm film: 5e+13 cm^-2
Fermi level at 300 K, native doping: -0.296 eV
Fermi level minus Dirac point: -0.326 eV
no test failed
```
